**Fixed displacement, fixed field and a double-well ferroelectric**

The program tests the functional $U(D,v)=E_{\rm KS}(v)+\Omega[D-P(v)]^2/(2\varepsilon_0)$, where $D$ is the electric displacement, $P$ the polarization, $\Omega$ the cell volume and $v$ the ions and orbitals. For a two-band chain with Berry-phase polarization, it asserts that separate minimizations at fixed $D$ and fixed $E$ give the same state, and that $dU/dD=\Omega E$ and $dF/dE=-\Omega D$. For a double well with curvature $-\alpha$ at its centre and electrostatic stiffness $k=1/(\varepsilon_0\varepsilon_\infty)$, it asserts that minimizations from several starts agree at each sampled $D$ in the example, which has $\alpha<k$. It counts one minimum at $D=0$ for sampled ratios $\alpha/k$ below 1 and two for those above 1. Further assertions cover the coercive field, the slope of $E(D)$, the convex hull of $U$, the longitudinal mode and the splitting into two domains. With rough parameters in the regime of stretched rutile TiO$_2$, the output shows $\alpha/k=0.18$, a coercive field of 3.85 MV/cm for homogeneous switching and a negative slope of $E(D)$ at $D=0$. It also gives estimates of domain, quantum, thermal, breakdown and strain effects, several of which are large for this example.

## Check in Python

```python
# RESULT UNDER TEST
# The fixed-displacement functional of an insulating cell,
#     U(D, v) = E_KS(v) + Omega (D - P(v))^2 / (2 eps0),
# has the same stationary states as the fixed-field enthalpy E_KS - Omega E P,
# with D = eps0 E + P. Adding -Omega eps0 E^2 / 2 to that enthalpy gives F,
# the Legendre partner of U:
#     dU/dD = Omega E,  F = U - Omega E D,  dF/dE = -Omega D.
# For a double well f(p) = -alpha p^2/2 + beta p^4/4 with electronic
# permittivity eps_inf, the homogeneous state is unique at every D
# if k = 1/(eps0 eps_inf) > alpha, while a fixed field below the coercive
# field gives several states.
# Symbols: p ionic polarization at zero field, pe electronic polarization,
# p_s polarization at the well bottom, Omega cell volume, v ions and orbitals.
# The chain uses model units (hopping scale = cell length = e = eps0 = 1);
# the ferroelectric model uses SI units internally.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar

# ---------- Part 1: two-band chain with Berry-phase polarization ----------
SPRING = 12.0


def k_mesh(n):
    return 2 * np.pi * (np.arange(n) + 0.5) / n


def hopping(k, u):
    # site B moves right by u: bond inside the cell weakens, the other grows
    return -(1.2 - u) - (0.8 + u) * np.exp(-1j * k)


def ground_orbitals(k, u):
    h = np.zeros((len(k), 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = 1.0, -1.0
    h[:, 0, 1] = hopping(k, u)
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    return np.linalg.eigh(h)[1][:, :, 0]


def chain_polarization(c, tau_b):
    # two electrons per cell (charge -2), ions +1 at 0 and +1 at tau_b
    overlaps = np.sum(np.conj(c) * np.roll(c, -1, axis=0), axis=1)
    berry = -np.angle(np.prod(overlaps)) / (2 * np.pi)
    centre = berry + np.mean(np.abs(c[:, 1])**2) * tau_b
    return tau_b - 2 * centre


chain_k = k_mesh(8)


def chain_state(x):
    n = len(chain_k)
    theta, phi, u = x[:n], x[n:2 * n], x[-1]
    c = np.stack([np.cos(theta / 2) + 0j,
                  np.exp(1j * phi) * np.sin(theta / 2)], axis=1)
    bond = 2 * np.real(np.conj(c[:, 0]) * hopping(chain_k, u) * c[:, 1])
    band = np.abs(c[:, 0])**2 - np.abs(c[:, 1])**2 + bond
    energy = 2 * np.mean(band) + 0.5 * SPRING * u**2
    return energy, chain_polarization(c, 0.5 + u)


c0 = ground_orbitals(chain_k, 0.0)
chain_start = np.concatenate([
    2 * np.arctan2(np.abs(c0[:, 1]), np.abs(c0[:, 0])),
    np.angle(c0[:, 1] / c0[:, 0]), [0.0]])


def relax_chain(objective):
    res = minimize(lambda x: objective(*chain_state(x)), chain_start,
                   method="BFGS", jac="3-point", options={"gtol": 1e-8})
    return res.fun, chain_state(res.x)[1], res.x[-1]


def chain_fixed_d(d):
    return relax_chain(lambda en, pol: en + 0.5 * (d - pol)**2)


def chain_fixed_e(field):
    val, pol, u = relax_chain(lambda en, pol: en - field * pol)
    return val - 0.5 * field**2, pol, u


def derivative(func, x, h):
    return (8 * (func(x + h) - func(x - h))
            - (func(x + 2 * h) - func(x - 2 * h))) / (12 * h)


chain_p0 = relax_chain(lambda en, pol: en)[1]
chain_d = chain_p0 + 0.15
chain_u, chain_p, chain_shift = chain_fixed_d(chain_d)
chain_field = chain_d - chain_p
chain_slope = derivative(lambda d: chain_fixed_d(d)[0], chain_d, 0.02)
chain_f, chain_p_e, chain_shift_e = chain_fixed_e(chain_field)
chain_f_slope = derivative(lambda e: chain_fixed_e(e)[0], chain_field, 0.01)
assert abs(chain_field) > 0.01
assert abs(chain_slope - chain_field) < 1e-5
assert abs(chain_p_e - chain_p) < 1e-5
assert abs(chain_shift_e - chain_shift) < 1e-5
assert abs(chain_f + chain_field * chain_d - chain_u) < 1e-7
assert abs(chain_f_slope + chain_d) < 1e-5

# assigning site B to the neighbouring cell moves P by a whole quantum
fine_k = k_mesh(2000)
orb = ground_orbitals(fine_k, 0.05)
relabelled = orb * np.stack([np.ones_like(fine_k),
                             np.exp(-1j * fine_k)], axis=1)
branch_shift = (chain_polarization(relabelled, -0.45)
                - chain_polarization(orb, 0.55))
assert abs(branch_shift - round(branch_shift)) < 1e-3
assert round(branch_shift) != 0

# ---------- Part 2: double-well ferroelectric ----------
eps0, e, hbar = const.epsilon_0, const.e, const.hbar
meV = 1e-3 * e
uC = 1e-2            # 1 uC/cm2 in C/m2
MVcm = 1e8           # 1 MV/cm in V/m
# rough inputs, regime of stretched rutile TiO2, polar axis c
volume = 0.064e-27
c_axis = 0.30e-9
eps_inf = 8.0
p_s = 40 * uC
depth = 40 * meV
z_mode = 15 * e      # two Ti of dynamical charge about 7.5 e
m_ti, m_o = 2 * 47.867, 4 * 15.999
mass = m_ti * m_o / (m_ti + m_o) * const.atomic_mass

alpha = 4 * depth / (volume * p_s**2)
beta = alpha / p_s**2
k = 1 / (eps0 * eps_inf)


def well(p):
    return -alpha * p**2 / 2 + beta * p**4 / 4


def well_force(p):
    return -alpha * p + beta * p**3


def full_energy(d, p, pe):
    # meV per cell, ionic and electronic polarization both explicit
    dens = (well(p) + pe**2 / (2 * eps0 * (eps_inf - 1))
            + (d - p - pe)**2 / (2 * eps0))
    return volume * dens / meV


def ionic_p(d):
    m = k - alpha
    arg = 1.5 * k * d / m * np.sqrt(3 * beta / m)
    return 2 * np.sqrt(m / (3 * beta)) * np.sinh(np.arcsinh(arg) / 3)


def field_of_d(d):
    return k * (d - ionic_p(d))


def u_density(d):
    p = ionic_p(d)
    return well(p) + k * (d - p)**2 / 2


bottom = minimize_scalar(lambda x: volume * well(x * p_s) / meV,
                         bounds=(0.2, 2), method="bounded")
assert abs(bottom.x - 1) < 1e-4 and abs(bottom.fun + depth / meV) < 1e-6

# every start reaches the same state at fixed D
for d in np.array([-60, -25, -5, 0, 10, 30, 55]) * uC:
    for start in (-1.5, 0.1, 1.5):
        res = minimize(lambda x: full_energy(d, x[0] * p_s, x[1] * p_s),
                       [start, 0.0], method="BFGS", jac="3-point")
        assert abs(res.x[0] - ionic_p(d) / p_s) < 1e-5
        assert abs(res.fun - volume * u_density(d) / meV) < 1e-5

# fixed field: two minima below the coercive field, one above
top = minimize_scalar(lambda x: -well_force(x * p_s) / MVcm,
                      bounds=(-1, 0), method="bounded")
coercive = -top.fun * MVcm
assert abs(coercive / (2 * alpha * p_s / (3 * np.sqrt(3))) - 1) < 1e-6
p_grid = np.linspace(-1, 1, 4001)


def count_minima(values):
    mid = values[1:-1]
    return int(np.sum((mid < values[:-2]) & (mid < values[2:])))


below = count_minima(well(p_grid) - 0.9 * coercive * p_grid)
above = count_minima(well(p_grid) - 1.1 * coercive * p_grid)
assert (below, above) == (2, 1)
jump_from = top.x * p_s
jump_to = np.roots([beta, 0, -alpha, -coercive]).real.max()
assert abs(jump_from / p_s + 1 / np.sqrt(3)) < 1e-4
assert abs(jump_to / p_s - 2 / np.sqrt(3)) < 1e-4

# uniqueness at fixed D is lost when alpha exceeds k
ratios = [0.5, 0.99, 1.01, 1.5]
minima_d0 = [count_minima(-r * k * p_grid**2 / 2 + beta * p_grid**4 / 4
                          + k * p_grid**2 / 2) for r in ratios]
assert minima_d0 == [1, 1, 2, 2]
critical_depth = volume * k * p_s**2 / 4

# slopes and turning points of the single-valued curve E(D)
for d in np.array([-50, 5, 20, 45]) * uC:
    fd = derivative(u_density, d, 1e-3)
    assert abs(fd - field_of_d(d)) < 1e-5 * coercive
    p = ionic_p(d)
    slope = k * (3 * beta * p**2 - alpha) / (k - alpha + 3 * beta * p**2)
    assert abs(derivative(field_of_d, d, 1e-3) / slope - 1) < 1e-4
slope0 = derivative(field_of_d, 0.0, 1e-3)
assert abs(slope0 / (-k * alpha / (k - alpha)) - 1) < 1e-5
turn = minimize_scalar(lambda x: field_of_d(x * p_s) / MVcm,
                       bounds=(0, 1), method="bounded")
d_turn = turn.x * p_s
assert abs(turn.fun * MVcm / coercive + 1) < 1e-6
assert abs(ionic_p(d_turn) / p_s - 1 / np.sqrt(3)) < 1e-4

# numerical Legendre transform: the global fixed-field minimum knows
# only the convex hull of U(D)
field_grid = np.linspace(-5e8, 5e8, 1001)
p_fine = np.linspace(-0.8, 0.8, 3201)
f_global = np.array([np.min(well(p_fine) - en * p_fine)
                     for en in field_grid]) - field_grid**2 / (2 * k)


def hull(d):
    return np.max(f_global + field_grid * d)


depth_density = depth / volume
assert abs(hull(0.0) + depth_density) < 1e-4 * depth_density
assert abs(hull(20 * uC) + depth_density) < 1e-4 * depth_density
assert u_density(20 * uC) > hull(20 * uC) + 0.1 * depth_density
assert abs(hull(45 * uC) - u_density(45 * uC)) < 1e-4 * depth_density


# two equal domains without wall energy, mean D = 0
def two_domains(x):
    p1, p2 = x * p_s
    dens = (well(p1) + well(p2)) / 2 + k * ((p1 + p2) / 2)**2 / 2
    return volume * dens / meV


dom = minimize(two_domains, [0.1, -0.05], method="BFGS", jac="3-point")
assert abs(dom.fun + depth / meV) < 1e-5 and dom.x[0] * dom.x[1] < -0.99
domain_gain = volume * u_density(0.0) / meV - dom.fun


# longitudinal mode from the energy at D = 0 with relaxed electrons
def relaxed_at_zero_d(u):
    p = z_mode * u / volume
    return minimize_scalar(
        lambda x: full_energy(0.0, p, x * p_s)).fun * meV


u_s = p_s * volume / z_mode
du = 0.02 * u_s
curv = (relaxed_at_zero_d(du) + relaxed_at_zero_d(-du)
        - 2 * relaxed_at_zero_d(0.0)) / du**2
omega_lo = np.sqrt(curv / mass)
assert abs(curv / (z_mode**2 * (k - alpha) / volume) - 1) < 1e-3

# ---------- Part 3: size of neglected effects ----------


def quantum_levels(potential, n_cells, n_grid=1200):
    # n_cells move together; potential(u) in J per cell; result in meV
    u = np.linspace(-2.5 * u_s, 2.5 * u_s, n_grid)
    kin = hbar**2 / (2 * n_cells * mass * (u[1] - u[0])**2) / meV
    diag = 2 * kin + n_cells * potential(u) / meV
    return u, diag, np.full(n_grid - 1, -kin)


def lowest_two(potential, n_cells):
    _, diag, off = quantum_levels(potential, n_cells)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="i", select_range=(0, 1))


def well_of_u(u):
    return volume * well(z_mode * u / volume)


omega_well = np.sqrt(2 * alpha * z_mode**2 / (volume * mass))
harmonic = lowest_two(lambda u: 0.5 * mass * omega_lo**2 * u**2, 1)
assert abs((harmonic[1] - harmonic[0]) * meV / (hbar * omega_lo) - 1) < 1e-3
one_cell = lowest_two(well_of_u, 1)
four_cells = lowest_two(well_of_u, 4)

temperature = 300.0
kt = const.k * temperature


def mean_field_one_cell(d):
    # quantum and thermal average of one cell held at its own fixed D
    def pot(u):
        p = z_mode * u / volume
        return volume * (well(p) + k * (d - p)**2 / 2)
    u, diag, off = quantum_levels(pot, 1, 600)
    val, vec = eigh_tridiagonal(diag, off)
    weight = np.exp(-(val - val[0]) * meV / kt)
    mean_u = weight @ (u @ vec**2) / weight.sum()
    return k * (d - z_mode * mean_u / volume)


slope_warm = (mean_field_one_cell(0.01) - mean_field_one_cell(-0.01)) / 0.02

breakdown = 2 * MVcm          # rough, oxide film
gap = 3.0                     # eV, rough
zener = gap / coercive        # m
stiffness, electrostriction = 480e9, 0.05   # Pa, m4/C2, rough
strain_res = minimize_scalar(lambda x: (
    stiffness * (x * 0.01)**2 / 2
    - stiffness * electrostriction * x * 0.01 * p_s**2) / depth_density)
strain_gain = -strain_res.fun

# ---------- Output ----------
au_field = const.physical_constants["atomic unit of electric field"][0]
au_pol = e / const.physical_constants["Bohr radius"][0]**2
per = 1e-10                   # m/F to (MV/cm)/(uC/cm2)
print("CHAIN (model units)")
print(f"zero-field P = {chain_p0:.6f}, imposed D = {chain_d:.6f}")
print(f"fixed D: P = {chain_p:.6f}, E = D-P = {chain_field:.6f}")
print(f"numerical dU/dD = {chain_slope:.6f}")
print(f"fixed E: P = {chain_p_e:.6f}, dF/dE = {chain_f_slope:.6f}")
print(f"U = {chain_u:.6f}, F + E D = {chain_f + chain_field*chain_d:.6f}")
print(f"P shift on relabelling the cell = {branch_shift:.4f} e")
print("FERROELECTRIC MODEL, rough inputs")
print(f"cell volume = {volume*1e27:.3f} nm3, c = {c_axis*1e9:.2f} nm")
print(f"eps_inf = {eps_inf:.1f}, p_s = {p_s/uC:.1f} uC/cm2")
print(f"well depth = {depth/meV:.1f} meV/cell")
print(f"mode charge = {z_mode/e:.1f} e")
print(f"mode mass = {mass/const.atomic_mass:.2f} u")
print(f"displacement at p_s = {u_s*1e9:.5f} nm")
print("DERIVED")
print(f"alpha = {alpha:.4e} m/F, k = {k:.4e} m/F")
print(f"beta = {beta:.4e} m5/(F C2), alpha/k = {alpha/k:.4f}")
print(f"critical depth at this p_s = {critical_depth/meV:.1f} meV/cell")
print(f"coercive field = {coercive/MVcm:.3f} MV/cm")
print(f"  = {coercive/au_field:.3e} a.u.; p_s = {p_s/au_pol:.3e} a.u.")
print(f"minima at 0.9 and 1.1 coercive field: {below}, {above}")
print(f"fixed-E jump: p {jump_from/uC:.2f} to {jump_to/uC:.2f} uC/cm2")
print(f"turning point of E(D): D = {d_turn/uC:.2f} uC/cm2")
print(f"dE/dD at D=0: {slope0*per:.4f} (MV/cm)/(uC/cm2)")
print("minima at D=0 for alpha/k =", ratios, ":", minima_d0)
print(f"LO wavenumber at p=0: {omega_lo/(2*np.pi*const.c)/100:.0f} cm-1")
print(f"polarization quantum e c/Omega = {e*c_axis/volume/uC:.1f} uC/cm2")
print("D (uC/cm2), p (uC/cm2), E (MV/cm), U (meV/cell)")
for d in np.array([0, 10, 20, 30, 40, 50]) * uC:
    print(f"{d/uC:5.1f} {ionic_p(d)/uC:8.3f} {field_of_d(d)/MVcm:8.3f}"
          f" {volume*u_density(d)/meV:8.3f}")
print(f"hull of U at D=20 uC/cm2: {volume*hull(20*uC)/meV:.3f} meV/cell")
print("NEGLECTED EFFECTS")
print(f"domain gain at D=0, no wall cost: {domain_gain:.2f} meV/cell")
print(f"k_B T at {temperature:.0f} K = {kt/meV:.2f} meV")
print(f"well-bottom quantum = {hbar*omega_well/meV:.1f} meV")
print(f"1 cell: ground level {one_cell[0]+depth/meV:.2f} meV above bottom")
print(f"1 cell: tunnel splitting = {one_cell[1]-one_cell[0]:.3f} meV")
print(f"4 cells together: splitting = {four_cells[1]-four_cells[0]:.2e} meV")
print(f"dE/dD at D=0, 1 cell, {temperature:.0f} K: {slope_warm*per:.4f}"
      " (MV/cm)/(uC/cm2)")
print(f"rough breakdown field = {breakdown/MVcm:.1f} MV/cm,"
      f" coercive/breakdown = {coercive/breakdown:.2f}")
print(f"Zener length (rough gap {gap:.1f} eV) = {zener*1e9:.2f} nm"
      f" = {zener/c_axis:.1f} cells")
print(f"rough C = {stiffness/1e9:.0f} GPa, Q = {electrostriction:.2f} m4/C2")
print(f"strain relaxation at p_s = {100*strain_gain:.1f} % of well depth")
print("PASS")
```

Output:

```
CHAIN (model units)
zero-field P = -0.330107, imposed D = -0.180107
fixed D: P = -0.309807, E = D-P = 0.129700
numerical dU/dD = 0.129700
fixed E: P = -0.309807, dF/dE = 0.180107
U = -3.423968, F + E D = -3.423968
P shift on relabelling the cell = 1.0000 e
FERROELECTRIC MODEL, rough inputs
cell volume = 0.064 nm3, c = 0.30 nm
eps_inf = 8.0, p_s = 40.0 uC/cm2
well depth = 40.0 meV/cell
mode charge = 15.0 e
mode mass = 38.36 u
displacement at p_s = 0.01065 nm
DERIVED
alpha = 2.5034e+09 m/F, k = 1.4118e+10 m/F
beta = 1.5646e+10 m5/(F C2), alpha/k = 0.1773
critical depth at this p_s = 225.6 meV/cell
coercive field = 3.854 MV/cm
  = 7.495e-04 a.u.; p_s = 6.991e-03 a.u.
minima at 0.9 and 1.1 coercive field: 2, 1
fixed-E jump: p -23.09 to 46.19 uC/cm2
turning point of E(D): D = 20.36 uC/cm2
dE/dD at D=0: -0.3043 (MV/cm)/(uC/cm2)
minima at D=0 for alpha/k = [0.5, 0.99, 1.01, 1.5] : [1, 1, 2, 2]
LO wavenumber at p=0: 681 cm-1
polarization quantum e c/Omega = 75.1 uC/cm2
D (uC/cm2), p (uC/cm2), E (MV/cm), U (meV/cell)
  0.0    0.000    0.000    0.000
 10.0   11.927   -2.720   -5.749
 20.0   22.729   -3.853  -19.560
 30.0   32.037   -2.875  -33.689
 40.0   40.000    0.000  -40.000
 50.0   46.889    4.392  -31.673
hull of U at D=20 uC/cm2: -40.000 meV/cell
NEGLECTED EFFECTS
domain gain at D=0, no wall cost: 40.00 meV/cell
k_B T at 300 K = 25.85 meV
well-bottom quantum = 55.4 meV
1 cell: ground level 22.61 meV above bottom
1 cell: tunnel splitting = 4.285 meV
4 cells together: splitting = 1.16e-04 meV
dE/dD at D=0, 1 cell, 300 K: -0.2406 (MV/cm)/(uC/cm2)
rough breakdown field = 2.0 MV/cm, coercive/breakdown = 1.93
Zener length (rough gap 3.0 eV) = 7.78 nm = 25.9 cells
rough C = 480 GPa, Q = 0.05 m4/C2
strain relaxation at p_s = 15.3 % of well depth
PASS
```
